# Two mirror-image saddles: rate and effective barrier of an adsorbate: verification in Python

```python
# Result under test: a reactant basin that is its own mirror image and has two
# distinct mirror-image saddles escapes at k = 2*k1 (k1: rate through one saddle),
# so its effective free-energy barrier is lower by kB*T*ln(2).
# Model: a proton at (x, y); the mirror operation is y -> -y.
#   V = (1-g)*R(y) + g*S(y),  g = 3(x/A)^2 - 2(x/A)^3
#   R = K*y^2/2 (reactant profile),  S = E + D*((y/B)^2-1)^2 (profile at x = A)
# Units: eV, angstrom, second, kelvin; mass in eV s^2/angstrom^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

KB = const.k / const.e
HBAR = const.hbar / const.e
H = const.h / const.e
MASS = const.m_p / const.e * 1e-20
T = 473.0
A, B = 1.0, 0.5            # saddle position, angstrom
E, D, K = 1.2, 0.4, 3.0    # barrier, ridge between saddles, reactant stiffness
PULSE = 0.2                # s
SPLIT = 0.02               # eV, saddle splitting by a chiral neighbour
kT = KB * T


def make_potential(kind="two saddles", split=0.0):
    def potential(x, y):
        g = 3 * (x / A)**2 - 2 * (x / A)**3
        double_well = D * ((y / B)**2 - 1)**2
        reactant = double_well if kind == "two reactant wells" else K * y**2 / 2
        if kind == "one saddle":
            ridge = E + 4 * D * (y / B)**2
        else:
            ridge = E + double_well
        ridge = ridge + split * (1 - y / B) / 2
        return (1 - g) * reactant + g * ridge
    return potential


def gradient(V, p, s=1e-4):
    x, y = p
    return np.array([V(x + s, y) - V(x - s, y), V(x, y + s) - V(x, y - s)]) / (2 * s)


def hessian(V, p, s=1e-3):
    x, y = p
    xx = (V(x + s, y) - 2 * V(x, y) + V(x - s, y)) / s**2
    yy = (V(x, y + s) - 2 * V(x, y) + V(x, y - s)) / s**2
    xy = (V(x + s, y + s) - V(x + s, y - s)
          - V(x - s, y + s) + V(x - s, y - s)) / (4 * s**2)
    return np.array([[xx, xy], [xy, yy]])


def stationary_point(V, guess):
    p = np.array(guess, float)
    for _ in range(30):
        p = p - np.linalg.solve(hessian(V, p), gradient(V, p))
    assert np.max(np.abs(gradient(V, p))) < 1e-8
    return p


def harmonic_rate(V, temperature, well, saddle):
    """Rate from one well through one saddle, from numerical curvatures."""
    cw = np.linalg.eigvalsh(hessian(V, well))
    cs = np.linalg.eigvalsh(hessian(V, saddle))
    assert cw[0] > 0 and cs[0] < 0 < cs[1]
    prefactor = np.sqrt(cw[0] * cw[1] / cs[1] / MASS) / (2 * np.pi)
    return prefactor * np.exp(-(V(*saddle) - V(*well)) / (KB * temperature))


def flux_rate(V, temperature):
    """Thermal flux through the whole line x = A per reactant, by quadrature."""
    t = KB * temperature
    x = np.linspace(-0.8, A, 901)
    y = np.linspace(-1.5, 1.5, 1201)
    line = np.exp(-V(A, y) / t).sum() * (y[1] - y[0])
    basin = np.exp(-V(x[:, None], y[None, :]) / t).sum()
    basin *= (x[1] - x[0]) * (y[1] - y[0])
    return np.sqrt(t / (2 * np.pi * MASS)) * line / basin


def diffusive_decay(V, t, blocked):
    """Slowest decay rate of the diffusion operator, unit diffusion constant."""
    h = 0.025
    x = -0.6 + h * (np.arange(84) + 0.5)
    y = -1.0 + h * (np.arange(80) + 0.5)
    U = V(x[:, None], y[None, :]) / t
    open_x = np.ones((len(x) - 1, len(y)))
    if blocked:                       # reflecting wall over the saddle at y < 0
        edge = np.argmin(np.abs((x[:-1] + x[1:]) / 2 - A))
        open_x[edge, y < 0] = 0.0
    diag = np.zeros_like(U)
    diag[:-1] += open_x * np.exp((U[:-1] - U[1:]) / 2)
    diag[1:] += open_x * np.exp((U[1:] - U[:-1]) / 2)
    diag[:, :-1] += np.exp((U[:, :-1] - U[:, 1:]) / 2)
    diag[:, 1:] += np.exp((U[:, 1:] - U[:, :-1]) / 2)
    diag[-1] += 1.0                   # absorbing product side
    n = np.arange(U.size).reshape(U.shape)
    i = np.concatenate([n[:-1].ravel(), n[:, :-1].ravel()])
    j = np.concatenate([n[1:].ravel(), n[:, 1:].ravel()])
    w = -np.concatenate([open_x.ravel(), np.ones(n[:, 1:].size)])
    rows = np.concatenate([i, j, n.ravel()])
    cols = np.concatenate([j, i, n.ravel()])
    vals = np.concatenate([w, w, diag.ravel()])
    M = coo_matrix((vals, (rows, cols)), shape=(U.size, U.size)).tocsc()
    start = np.exp(-U / 2).ravel()
    return eigsh(M, k=1, sigma=0, which="LM", v0=start,
                 return_eigenvectors=False)[0] / h**2


# Stationary points and curvatures of the model
V = make_potential()
well = stationary_point(V, (0.05, 0.03))
plus = stationary_point(V, (0.95, 0.47))
minus = stationary_point(V, (0.95, -0.47))
assert np.allclose(well, (0, 0), atol=1e-5)
assert np.allclose(plus, (A, B), atol=1e-5)
assert np.allclose(minus, (A, -B), atol=1e-5)
cx, cy = np.diag(hessian(V, well))
cb, cs = np.diag(hessian(V, plus))
assert np.allclose([cx, cy], [6 * (E + D) / A**2, K], rtol=1e-3)
assert np.allclose([cb, cs], [-6 * (E - K * B**2 / 2) / A**2, 8 * D / B**2],
                   rtol=1e-3)
assert np.allclose(np.linalg.eigvalsh(hessian(V, minus)), [cb, cs], rtol=1e-3)

# Full flux against the harmonic rate of one saddle.
# Tolerances allow for anharmonicity, which is of relative order kT/D.
k1 = harmonic_rate(V, T, well, plus)
k_flux = flux_rate(V, T)
ratio = k_flux / k1
T_low = T / 4
ratio_low = flux_rate(V, T_low) / harmonic_rate(V, T_low, well, plus)
assert abs(ratio - 2) < 0.1
assert abs(ratio_low - 2) < 0.03

# Controls in which the factor must be one
V_one = make_potential("one saddle")
ratio_one = flux_rate(V_one, T) / harmonic_rate(
    V_one, T, stationary_point(V_one, (0.05, 0.03)),
    stationary_point(V_one, (0.95, 0.03)))
V_wells = make_potential("two reactant wells")
ratio_wells = flux_rate(V_wells, T) / harmonic_rate(
    V_wells, T, stationary_point(V_wells, (0.05, 0.47)),
    stationary_point(V_wells, (0.95, 0.47)))
assert abs(ratio_one - 1) < 0.05 and abs(ratio_wells - 1) < 0.05

# Strongly damped dynamics: both passages open against one blocked
kT_diff = 0.08
ratio_diff = (diffusive_decay(V, kT_diff, False)
              / diffusive_decay(V, kT_diff, True))
assert abs(ratio_diff - 2) < 0.1

# Free-energy barriers; the activation energy must stay at E
k2 = 2 * k1
F1 = -kT * np.log(H * k1 / kT)
F2 = -kT * np.log(H * k2 / kT)
shift = kT * np.log(2)
assert abs((F1 - F2) - shift) < 1e-10 and round(shift, 3) == 0.028
dT = 2.0
slope = -(np.log(flux_rate(V, T + dT)) - np.log(flux_rate(V, T - dT))) / (
    1 / (KB * (T + dT)) - 1 / (KB * (T - dT)))
assert abs(slope - E) < 0.01

# Chiral neighbour: one saddle raised by SPLIT
factor_split = 1 + np.exp(-SPLIT / kT)
flux_split = flux_rate(make_potential(split=SPLIT), T) / k_flux
assert abs(flux_split / (factor_split / 2) - 1) < 0.02

# Conversion in a pulse, from the three-state kinetic equations
generator = np.array([[-2 * k1, 0, 0], [k1, 0, 0], [k1, 0, 0]])
population = expm(generator * PULSE) @ np.array([1.0, 0, 0])
conv1, conv2 = 1 - np.exp(-k1 * PULSE), 1 - np.exp(-k2 * PULSE)
assert abs(population[1] + population[2] - conv2) < 1e-10

# Temperature at which one saddle alone would give the doubled rate
T_equal = brentq(lambda t: np.log(harmonic_rate(V, t, well, plus) / k2), T, T + 60)
assert abs(T_equal - 1 / (1 / T - KB * np.log(2) / E)) < 0.01

# Quantum effects: parabolic-barrier tunnelling and harmonic zero-point motion
qx, qy, qb, qs = HBAR * np.sqrt(np.abs([cx, cy, cb, cs]) / MASS)
assert qb < 2 * np.pi * kT            # parabolic formula is finite
kappa = (qb / (2 * kT)) / np.sin(qb / (2 * kT))
average = quad(lambda e: np.exp(-e / kT) / (1 + np.exp(-2 * np.pi * e / qb)) / kT,
               -E, E, points=[0.0], limit=200)[0]
assert abs(average / kappa - 1) < 0.01


def quantum_over_classical(q):
    return (q / (2 * kT)) / np.sinh(q / (2 * kT))


zero_point = quantum_over_classical(qs) / (
    quantum_over_classical(qx) * quantum_over_classical(qy))

# Quantum levels along the dividing line; odd levels are those of one well
# closed off by a hard wall on the mirror plane
yq = np.linspace(-1.1, 1.1, 1001)
hop = HBAR**2 / (2 * MASS * (yq[1] - yq[0])**2)
levels = eigh_tridiagonal(2 * hop + V(A, yq) - E, -hop * np.ones(len(yq) - 1),
                          eigvals_only=True, select="i", select_range=(0, 11))
weights = np.exp(-(levels - levels[0]) / kT)
ratio_quantum = weights.sum() / weights[1::2].sum()
splitting = levels[1] - levels[0]
assert splitting < 0.1 * kT and abs(ratio_quantum - 2) < 0.05

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kB*T: {kT:.5f} eV")
print(f"Saddle position a: {A:.2f} angstrom")
print(f"Saddle position b: {B:.2f} angstrom")
print(f"Energy barrier E: {E:.2f} eV")
print(f"Ridge between saddles D: {D:.2f} eV")
print(f"Reactant stiffness K: {K:.2f} eV/angstrom^2")
print(f"Well curvature along x: {cx:.2f} eV/angstrom^2")
print(f"Well curvature along y: {cy:.2f} eV/angstrom^2")
print(f"Saddle curvature along x: {cb:.2f} eV/angstrom^2")
print(f"Saddle curvature along y: {cs:.2f} eV/angstrom^2")
print(f"Well quantum along x: {qx:.4f} eV")
print(f"Well quantum along y: {qy:.4f} eV")
print(f"Saddle quantum along y: {qs:.4f} eV")
print(f"Barrier quantum (imaginary mode): {qb:.4f} eV")
print(f"Harmonic prefactor, one saddle: {k1 * np.exp(E / kT):.3e} 1/s")
print(f"Harmonic rate, one saddle: {k1:.3f} 1/s")
print(f"Harmonic rate, both saddles: {k2:.3f} 1/s")
print(f"Full flux rate by quadrature: {k_flux:.3f} 1/s")
print(f"Full flux / one-saddle harmonic rate: {ratio:.4f} (no unit)")
print(f"Lower test temperature: {T_low:.2f} K")
print(f"Same ratio at lower temperature: {ratio_low:.4f} (no unit)")
print(f"Control, one saddle on mirror plane: {ratio_one:.4f} (no unit)")
print(f"Control, two reactant wells: {ratio_wells:.4f} (no unit)")
print(f"Thermal energy in diffusion test: {kT_diff:.3f} eV")
print(f"Diffusion test, both open / one blocked: {ratio_diff:.4f} (no unit)")
print(f"Effective free-energy barrier, one saddle: {F1:.4f} eV")
print(f"Effective free-energy barrier, both saddles: {F2:.4f} eV")
print(f"Barrier lowering kB*T*ln2: {shift:.5f} eV")
print(f"Barrier lowering, converted: {shift * const.e * const.N_A / 1e3:.3f} kJ/mol")
print(f"Lowering from full flux: {kT * np.log(ratio):.5f} eV")
print(f"Activation entropy gain kB*ln2: {KB * np.log(2):.4e} eV/K")
print(f"Activation energy from full flux: {slope:.4f} eV")
print(f"Pulse length: {PULSE:.2f} s")
print(f"Conversion in pulse, one saddle counted: {100 * conv1:.1f} %")
print(f"Conversion in pulse, both counted: {100 * conv2:.1f} %")
print(f"Time to 99% conversion, one counted: {np.log(100) / k1:.3f} s")
print(f"Time to 99% conversion, both counted: {np.log(100) / k2:.3f} s")
print(f"Temperature rise that doubles the rate: {T_equal - T:.2f} K")
print(f"Tunnelling factor, parabolic barrier: {kappa:.3f} (no unit)")
print(f"Zero-point (harmonic quantum) factor: {zero_point:.3f} (no unit)")
print(f"Product of both quantum factors: {kappa * zero_point:.3f} (no unit)")
print(f"Tunnel splitting between saddle wells: {splitting:.3e} eV")
print(f"Quantum count, two wells / one well: {ratio_quantum:.4f} (no unit)")
print(f"Chiral-neighbour saddle splitting: {SPLIT:.3f} eV")
print(f"Rate factor with that splitting: {factor_split:.3f} (no unit)")
print(f"Barrier lowering with that splitting: {kT * np.log(factor_split):.4f} eV")
print("success")
```

Running it gives:

```
Temperature: 473 K
Thermal energy kB*T: 0.04076 eV
Saddle position a: 1.00 angstrom
Saddle position b: 0.50 angstrom
Energy barrier E: 1.20 eV
Ridge between saddles D: 0.40 eV
Reactant stiffness K: 3.00 eV/angstrom^2
Well curvature along x: 9.60 eV/angstrom^2
Well curvature along y: 3.00 eV/angstrom^2
Saddle curvature along x: -4.95 eV/angstrom^2
Saddle curvature along y: 12.80 eV/angstrom^2
Well quantum along x: 0.1996 eV
Well quantum along y: 0.1116 eV
Saddle quantum along y: 0.2305 eV
Barrier quantum (imaginary mode): 0.1433 eV
Harmonic prefactor, one saddle: 2.337e+13 1/s
Harmonic rate, one saddle: 3.825 1/s
Harmonic rate, both saddles: 7.651 1/s
Full flux rate by quadrature: 7.632 1/s
Full flux / one-saddle harmonic rate: 1.9951 (no unit)
Lower test temperature: 118.25 K
Same ratio at lower temperature: 1.9980 (no unit)
Control, one saddle on mirror plane: 1.0208 (no unit)
Control, two reactant wells: 0.9951 (no unit)
Thermal energy in diffusion test: 0.080 eV
Diffusion test, both open / one blocked: 1.9953 (no unit)
Effective free-energy barrier, one saddle: 1.1648 eV
Effective free-energy barrier, both saddles: 1.1366 eV
Barrier lowering kB*T*ln2: 0.02825 eV
Barrier lowering, converted: 2.726 kJ/mol
Lowering from full flux: 0.02815 eV
Activation entropy gain kB*ln2: 5.9731e-05 eV/K
Activation energy from full flux: 1.2000 eV
Pulse length: 0.20 s
Conversion in pulse, one saddle counted: 53.5 %
Conversion in pulse, both counted: 78.3 %
Time to 99% conversion, one counted: 1.204 s
Time to 99% conversion, both counted: 0.602 s
Temperature rise that doubles the rate: 11.40 K
Tunnelling factor, parabolic barrier: 1.789 (no unit)
Zero-point (harmonic quantum) factor: 1.057 (no unit)
Product of both quantum factors: 1.892 (no unit)
Tunnel splitting between saddle wells: 1.637e-04 eV
Quantum count, two wells / one well: 2.0061 (no unit)
Chiral-neighbour saddle splitting: 0.020 eV
Rate factor with that splitting: 1.612 (no unit)
Barrier lowering with that splitting: 0.0195 eV
success
```
